# Effective Magnetic Moment of Free Nitric Oxide from Its Doublet Pi Levels: a numerical check

```python
"""Effective magnetic moment of free nitric oxide (doublet Pi term).

Result under test, with x = A/(k T) and m = mu_eff / Bohr magneton:
    m^2 = 4 [1 - exp(-x) + x exp(-x)] / [x (1 + exp(-x))]
A: spin-orbit splitting, B: rotational constant (both cm^-1), T: kelvin.
Lambda = +-1: axial orbital projection; Sigma = +-1/2: axial spin projection.
The independent road is the field dependence of ln Z from diagonalization,
for a fixed molecular axis and for the full quantum rotor.
Field energies are (Bohr magneton times field), in units of kT or cm^-1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import logsumexp
from pyscf import gto, scf

K_CM = const.k / (const.h * const.c * 100.0)      # cm^-1 per kelvin
MU_B = const.physical_constants["Bohr magneton"][0]
G_E = abs(const.physical_constants["electron g factor"][0])
A_SO = 120.0      # rough typical value for NO, cm^-1
B_ROT = 1.7       # rough typical value for NO, cm^-1


def moment_squared(x):
    e = np.exp(-x)
    return 4 * (1 - e + x * e) / (x * (1 + e))


def moment(T):
    return np.sqrt(moment_squared(A_SO / (K_CM * T)))


# ---------- fixed molecular axis: four states, energies in units of kT ------
SZ = np.diag([0.5, -0.5])
SX = np.array([[0.0, 0.5], [0.5, 0.0]])


def fixed_axis_log_z(x, field, cos_angle, g_spin):
    sin_angle = np.sqrt(max(0.0, 1 - cos_angle**2))
    energies = []
    for lam in (1, -1):
        ham = x * lam * SZ + field * (
            cos_angle * (lam * np.eye(2) + g_spin * SZ)
            + sin_angle * g_spin * SX)
        energies.extend(np.linalg.eigvalsh(ham))
    return logsumexp(-np.array(energies))


def fixed_axis_component(x, cos_angle, g_spin=2.0, field=0.005):
    """k T chi / mu_B^2 for one field direction, from the free energy."""
    change = (fixed_axis_log_z(x, field, cos_angle, g_spin)
              - fixed_axis_log_z(x, 0.0, cos_angle, g_spin))
    return 2 * change / field**2


def fixed_axis_moment_squared(x, g_spin=2.0, field=0.005):
    """Average the partition function itself over all axis directions."""
    nodes, weights = np.polynomial.legendre.leggauss(12)
    log_z = [logsumexp([fixed_axis_log_z(x, f, c, g_spin) for c in nodes],
                       b=weights / 2) for f in (0.0, field)]
    return 6 * (log_z[1] - log_z[0]) / field**2


for x in (0.05, 0.5, 1.0, 3.0, 8.0):
    par = fixed_axis_component(x, 1.0)
    perp = fixed_axis_component(x, 0.0)
    assert np.isclose(par, 4 / (np.exp(x) + 1), rtol=1e-4)
    assert np.isclose(perp, 2 * np.tanh(x / 2) / x, rtol=1e-4)
    assert np.isclose(fixed_axis_moment_squared(x), moment_squared(x),
                      rtol=1e-4)

# limits and monotonic behaviour
assert np.isclose(fixed_axis_moment_squared(30.0), 4 / 30.0, rtol=1e-4)
assert abs(fixed_axis_moment_squared(1e-4) - 4) < 1e-3
xs = sp.symbols("x", positive=True)
expression = 4 * (1 - sp.exp(-xs) + xs * sp.exp(-xs)) / (
    xs * (1 + sp.exp(-xs)))
series = sp.series(expression, xs, 0, 3).removeO()
assert sp.simplify(series - (4 - xs - xs**2 / 6)) == 0
grid_T = np.linspace(5, 20000, 4000)
assert np.all(np.diff(moment(grid_T)) > 0) and moment(grid_T[-1]) < 2


# ---------- quantum rotor with Lambda = +1; Lambda = -1 is its mirror image --
def axis_z_matrix(N, m):
    """Space-fixed Z component of the axis vector between states |N, m>."""
    top = N[1:]
    off = np.sqrt(np.maximum(top**2 - m**2, 0) * (top**2 - 1.0)) / (
        top * np.sqrt((2 * top - 1.0) * (2 * top + 1.0)))
    return np.diag(m / (N * (N + 1.0))) + np.diag(off, 1) + np.diag(off, -1)


def rotor_block(two_M, n_max, field, A, B):
    """Hamiltonian (cm^-1) at fixed total projection M = two_M / 2."""
    N = np.arange(1, n_max + 1)
    m_up, m_down = (two_M - 1) // 2, (two_M + 1) // 2
    z_up, z_down = axis_z_matrix(N, m_up), axis_z_matrix(N, m_down)
    ladder = np.sqrt(np.maximum(N * (N + 1.0) - m_up * m_down, 0))
    axis_plus = -(ladder[:, None] * z_up - z_down * ladder[None, :])
    rotation = np.diag(B * (N * (N + 1.0) - 1))
    one = np.eye(n_max)
    up = rotation + A * z_up / 2 + field * (z_up + one)
    down = rotation - A * z_down / 2 + field * (z_down - one)
    ham = np.block([[up, A * axis_plus.T / 2], [A * axis_plus / 2, down]])
    keep = np.concatenate([N >= abs(m_up), N >= abs(m_down)])
    return ham[np.ix_(keep, keep)]


def rotor_moment(T, A=A_SO, B=B_ROT, reduced_field=0.01):
    kT = K_CM * T
    n_max = int(max(12, np.sqrt(20 * kT / B))) + 2
    log_z = []
    for field in (0.0, reduced_field * kT):
        levels = [np.linalg.eigvalsh(rotor_block(q, n_max, field, A, B))
                  for q in range(-2 * n_max - 1, 2 * n_max + 2, 2)]
        log_z.append(logsumexp(-np.concatenate(levels) / kT))
    return np.sqrt(6 * (log_z[1] - log_z[0]) / reduced_field**2)


# rotor levels against the closed level formula of a doublet Pi term
numerical = np.linalg.eigvalsh(rotor_block(1, 40, 0.0, A_SO, B_ROT))[:12]
ratio = A_SO / B_ROT
closed = []
for j_half in range(1, 30):                       # j_half = J + 1/2
    root = 0.5 * np.sqrt(4 * j_half**2 + ratio * (ratio - 4))
    closed.append(B_ROT * (j_half**2 - 1 - root))
    if j_half > 1:
        closed.append(B_ROT * (j_half**2 - 1 + root))
assert np.allclose(numerical, np.sort(closed)[:12], atol=1e-7)

temperatures = (20, 50, 100, 200, 300, 600)
rotor = {T: rotor_moment(T) for T in temperatures}
for T in temperatures:
    if T >= 100:      # classical rotation: error of order B/kT is allowed
        assert abs(rotor[T] / moment(T) - 1) < 1.5 * B_ROT / (K_CM * T)
small_B = B_ROT / 10
rotor_small_B = rotor_moment(100, B=small_B)
assert abs(rotor_small_B / moment(100) - 1) < 1.5 * small_B / (K_CM * 100)

# ---------- worked example at 300 K ----------------------------------------
T0 = 300.0
kT0 = K_CM * T0
x0 = A_SO / kT0
m0 = moment(T0)
upper = 1 / (np.exp(x0) + 1)
par0, perp0 = fixed_axis_component(x0, 1.0), fixed_axis_component(x0, 0.0)
chi_molar = const.mu_0 * const.N_A * MU_B**2 * m0**2 / (3 * const.k * T0)
assert abs(m0 - 1.84) < 0.005
T_199 = brentq(lambda T: moment(T) - 1.99, 300, 50000)

# ---------- sizes of neglected effects at 300 K ----------------------------
g_shift = (np.sqrt(fixed_axis_moment_squared(x0, G_E))
           - np.sqrt(fixed_axis_moment_squared(x0)))
saturation = MU_B * 1.0 / (const.k * T0)
typical_J = np.sqrt(kT0 / B_ROT)
doubling = 0.01 * typical_J          # rough 0.01 cm^-1 per unit of J + 1/2
vibration = 1900.0                  # rough vibrational quantum, cm^-1
gap_eV = 5.0                        # rough electronic gap
kT_eV = const.k * T0 / const.e
electronic = 2 * kT_eV / gap_eV     # one p-pi to p-sigma excitation

bond = 1.15                         # rough bond length, angstrom
molecule = gto.M(atom=[["N", (0, 0, 0)], ["O", (0, 0, bond)]],
                 basis="cc-pvdz", spin=1, verbose=0)
mean_field = scf.UHF(molecule)
mean_field.max_cycle = 200
mean_field.kernel()
assert mean_field.converged
masses = molecule.atom_mass_list()
centre = masses @ molecule.atom_coords() / masses.sum()
with molecule.with_common_orig(centre):
    r2_integrals = molecule.intor("int1e_r2")
density = np.asarray(mean_field.make_rdm1()).sum(axis=0)
r2_total = np.einsum("ij,ji->", r2_integrals, density)
hartree = const.physical_constants["Hartree energy"][0]
diamagnetic = -2 * const.k * T0 / hartree * r2_total

print(f"Input splitting A (rough, NO): {A_SO:.0f} cm^-1")
print(f"Input rotational constant B (rough, NO): {B_ROT:.1f} cm^-1")
print(f"kT at 300 K: {kT0:.2f} cm^-1")
print(f"x = A/kT at 300 K: {x0:.4f}")
print(f"exp(-x) at 300 K: {np.exp(-x0):.4f}")
print(f"Population of Pi_1/2 at 300 K: {1 - upper:.4f}")
print(f"Population of Pi_3/2 at 300 K: {upper:.4f}")
print(f"kT chi_parallel/mu_B^2, diagonalized: {par0:.4f}")
print(f"kT chi_perpendicular/mu_B^2, diagonalized: {perp0:.4f}")
print(f"m^2 at 300 K, formula: {m0**2:.4f}")
print(f"m^2 at 300 K, orientation average: "
      f"{fixed_axis_moment_squared(x0):.4f}")
print(f"Effective moment at 300 K: {m0:.4f} mu_B")
print(f"Curie part alone at 300 K: {np.sqrt(4 * upper):.4f} mu_B")
print(f"Molar susceptibility at 300 K: {chi_molar:.3e} m^3/mol")
print("T (K), formula (mu_B), quantum rotor (mu_B):")
for T in temperatures:
    print(f"  {T:4d}  {moment(T):.4f}  {rotor[T]:.4f}")
print(f"Rotor at 100 K with B/10: {rotor_small_B:.4f} mu_B")
for T in (1000, 3000, 10000):
    print(f"Model formula at {T} K: {moment(T):.4f} mu_B")
print(f"Model moment reaches 1.99 mu_B at: {T_199:.0f} K")
print("Neglected effects at 300 K:")
print(f"  quantum rotation, shift of moment: {rotor[300] - m0:+.5f} mu_B")
print(f"  electron g factor used: {G_E:.5f}")
print(f"  g factor, shift of moment: {g_shift:+.5f} mu_B")
print(f"  mu_B times 1 T over kT: {saturation:.2e}")
print(f"  typical thermal J: {typical_J:.1f}")
print(f"  Lambda-doubling over kT (rough): {doubling / kT0:.1e}")
print(f"  vibrational quantum (rough input): {vibration:.0f} cm^-1")
print(f"  vibrational Boltzmann factor: {np.exp(-vibration / kT0):.1e}")
print(f"  electronic gap (rough input): {gap_eV:.1f} eV")
print(f"  paramagnetism of one p-pi to p-sigma excitation only, change of m^2: {electronic:+.4f}")
print(f"  bond length (rough input): {bond:.2f} angstrom")
print(f"  UHF/cc-pVDZ sum of r^2: {r2_total:.2f} bohr^2")
print(f"  Langevin diamagnetism, change of m^2: {diamagnetic:+.4f}")
print(f"  same, shift of moment: "
      f"{np.sqrt(m0**2 + diamagnetic) - m0:+.4f} mu_B")
print("all assertions hold")
```

Running it gives:

```
Input splitting A (rough, NO): 120 cm^-1
Input rotational constant B (rough, NO): 1.7 cm^-1
kT at 300 K: 208.51 cm^-1
x = A/kT at 300 K: 0.5755
exp(-x) at 300 K: 0.5624
Population of Pi_1/2 at 300 K: 0.6400
Population of Pi_3/2 at 300 K: 0.3600
kT chi_parallel/mu_B^2, diagonalized: 1.4399
kT chi_perpendicular/mu_B^2, diagonalized: 0.9733
m^2 at 300 K, formula: 3.3864
m^2 at 300 K, orientation average: 3.3864
Effective moment at 300 K: 1.8402 mu_B
Curie part alone at 300 K: 1.1999 mu_B
Molar susceptibility at 300 K: 1.774e-08 m^3/mol
T (K), formula (mu_B), quantum rotor (mu_B):
    20  0.6811  0.6835
    50  1.1000  1.1036
   100  1.4903  1.4915
   200  1.7524  1.7523
   300  1.8402  1.8399
   600  1.9237  1.9234
Rotor at 100 K with B/10: 1.4905 mu_B
Model formula at 1000 K: 1.9552 mu_B
Model formula at 3000 K: 1.9854 mu_B
Model formula at 10000 K: 1.9957 mu_B
Model moment reaches 1.99 mu_B at: 4355 K
Neglected effects at 300 K:
  quantum rotation, shift of moment: -0.00030 mu_B
  electron g factor used: 2.00232
  g factor, shift of moment: +0.00168 mu_B
  mu_B times 1 T over kT: 2.24e-03
  typical thermal J: 11.1
  Lambda-doubling over kT (rough): 5.3e-04
  vibrational quantum (rough input): 1900 cm^-1
  vibrational Boltzmann factor: 1.1e-04
  electronic gap (rough input): 5.0 eV
  paramagnetism of one p-pi to p-sigma excitation only, change of m^2: +0.0103
  bond length (rough input): 1.15 angstrom
  UHF/cc-pVDZ sum of r^2: 40.83 bohr^2
  Langevin diamagnetism, change of m^2: -0.0776
  same, shift of moment: -0.0212 mu_B
all assertions hold
```
